**Local vertices and the transport function: numerical tests**

For a nearest-neighbour hypercubic band, the program tests $d\Phi/d\varepsilon=-(a^2/d)\,\varepsilon D(\varepsilon)$. Here $D$ is the density of states per spin and site, $\Phi$ is the same zone average weighted by the squared velocity $v_k^2$, $a$ is the lattice constant and $d$ the dimension. A finite field in the self-consistent coherent-potential equations gives a current response equal to the bare bubble, while the density response is corrected as its Ward identity requires. A nonlocal scattering kernel with a $k$-independent self-energy serves as counterexample: its current response differs from the bubble and follows the derived formula. The derivative law is asserted at a complex energy for $d=1,2,3$ and at five real energies for $d=3$; with diagonal hopping the program asserts that it fails. The optical sum rule is asserted for one damping, which fixes the prefactor of the conductivity. For a binary alloy on the simple cubic lattice, the dc conductivity from velocities agrees with the velocity-free zone sum within the asserted tolerance. At disorder strength $\Delta=t$ the output gives $0.652\,e^2/(\hbar a)$, or about $5.0\times10^5$ S/m for a chosen $a=6$ bohr.

## Numerical check

```python
"""
Result under test, for eps_k = -2 t sum_i cos(k_i a) in d dimensions:
    dPhi/deps = -(a^2/d) eps D(eps),
    D(eps) = <delta(eps-eps_k)>,  Phi(eps) = <v_k^2 delta(eps-eps_k)>,
with v_k = d eps_k/d k_x and <...> the Brillouin-zone average, per spin.
Also tested: a local irreducible vertex leaves the current vertex bare,
while a k-independent self-energy alone does not guarantee this.
Units: t = a = hbar = e = 1. G = Green function, z = complex energy,
Sigma = self-energy, Gamma = -Im Sigma at the Fermi level,
Delta = strength of binary site disorder (+Delta or -Delta, equal odds),
CPA = coherent-potential approximation.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipkm1


def derivative(func, x, h):
    """Fourth-order central difference."""
    return (8 * (func(x + h) - func(x - h))
            - (func(x + 2 * h) - func(x - 2 * h))) / (12 * h)


def half_zone(d, n):
    """Midpoint grid on (0, pi)^d, sufficient for even integrands."""
    k = (np.arange(n) + 0.5) * np.pi / n
    axes = np.meshgrid(*([k] * d), indexing="ij")
    energy = -2 * sum(np.cos(q) for q in axes)
    return energy.ravel(), (2 * np.sin(axes[0])).ravel()


# ---------- 1. current vertex: self-consistent response to a finite field
z_pair = np.array([0.4 + 0.5j, -0.2 - 0.5j])
n_side = 24
k_line = 2 * np.pi * np.arange(n_side) / n_side
kx, ky = [q.ravel() for q in np.meshgrid(k_line, k_line, indexing="ij")]
band2 = -2 * np.cos(kx) - 2 * np.cos(ky)
vel2 = 2 * np.sin(kx)
field = 1e-4
flip = np.array([[0, 1], [1, 0]], dtype=complex)


def cpa_update(g_loc, sigma, delta):
    """New self-energy matrix from the average over one disordered site."""
    one = np.eye(len(g_loc))
    cavity = np.linalg.inv(g_loc) + sigma
    g_site = 0.5 * (np.linalg.inv(cavity - delta * one)
                    + np.linalg.inv(cavity + delta * one))
    return cavity - np.linalg.inv(g_site)


def driven_response(vertex, update):
    """Converge G as a matrix in two frequencies coupled by the field."""
    bare = (np.diag(z_pair)[None] - band2[:, None, None] * np.eye(2)
            - field * vertex[:, None, None] * flip)
    sigma = np.diag([-0.3j, 0.3j]) + 0.02 * flip
    sigma = np.repeat(sigma[None], len(band2), axis=0)
    for _ in range(400):
        green = np.linalg.inv(bare - sigma)
        new = update(green, sigma)
        change = np.max(abs(new - sigma))
        sigma = new
    assert change < 1e-11
    green = np.linalg.inv(bare - sigma)
    full = np.mean(vertex * green[:, 0, 1]) / field
    bubble = np.mean(vertex**2 * green[:, 0, 0] * green[:, 1, 1])
    return full, bubble, green, sigma


def local_update(green, sigma):
    new = cpa_update(green.mean(axis=0), sigma[0], 1.0)
    return np.repeat(new[None], len(green), axis=0)


W0, W1 = 0.5, 0.3


def nonlocal_update(green, sigma):
    s = np.sin(kx)[:, None, None]
    return W0 * green.mean(axis=0)[None] + W1 * s * (s * green).mean(axis=0)


cur_full, cur_bubble, _, _ = driven_response(vel2, local_update)
assert abs(cur_full - cur_bubble) < 1e-6 * abs(cur_bubble)

den_full, den_bubble, g_den, _ = driven_response(np.ones_like(kx), local_update)
g1, g2 = g_den[:, 0, 0].mean(), g_den[:, 1, 1].mean()
den_ward = (g2 - g1) / (z_pair[0] - z_pair[1])
assert abs(den_full - den_ward) < 1e-6
assert abs(den_full - den_bubble) > 0.01      # density vertex is corrected

non_full, non_bubble, _, sig_non = driven_response(vel2, nonlocal_update)
spread = max(np.ptp(sig_non[:, i, i].real) + np.ptp(sig_non[:, i, i].imag)
             for i in (0, 1))
non_formula = non_bubble / (1 - W1 * non_bubble / 4)
assert spread < 1e-6                          # equilibrium part is local
assert abs(non_full - non_formula) < 1e-6
assert abs(non_full - non_bubble) > 0.01      # yet the current is corrected

# A band without parity: periodicity alone removes the local correction
q = 2 * np.pi * np.arange(400) / 400
skew = -2 * np.cos(q) + 0.7 * np.sin(2 * q)
skew_v = 2 * np.sin(q) + 1.4 * np.cos(2 * q)
odd_local = abs(np.mean(skew_v / ((z_pair[0] - skew) * (z_pair[1] - skew))))
tilt = 0.3j * np.cos(q)                       # k-dependent self-energy
odd_tilt = abs(np.mean(skew_v / ((z_pair[0] - skew + tilt)
                                 * (z_pair[1] - skew - tilt))))
assert odd_local < 1e-10 and odd_tilt > 1e-3

# ---------- 2. derivative law as complex-energy zone sums
z_test = 0.7 + 1.0j
resolvent_rows = []
for d, n in ((1, 60), (2, 60), (3, 40)):
    e, v = half_zone(d, n)
    left = derivative(lambda z: np.mean(v**2 / (z - e)), z_test, 0.003)
    right = -(z_test * np.mean(1 / (z_test - e)) - 1) / d
    assert abs(left - right) < 1e-7
    resolvent_rows.append((d, left, right))

# Diagonal hopping: the inverse-mass form survives, the simple law does not
t_diag = 0.3
km = (np.arange(60) + 0.5) * np.pi / 60
px, py = np.meshgrid(km, km, indexing="ij")
e_diag = -2 * (np.cos(px) + np.cos(py)) + 4 * t_diag * np.cos(px) * np.cos(py)
v_diag = 2 * np.sin(px) - 4 * t_diag * np.sin(px) * np.cos(py)
mass_inv = 2 * np.cos(px) - 4 * t_diag * np.cos(px) * np.cos(py)
diag_left = derivative(lambda z: np.mean(v_diag**2 / (z - e_diag)), z_test, 0.003)
diag_mass = np.mean(mass_inv / (z_test - e_diag))
diag_simple = -(z_test * np.mean(1 / (z_test - e_diag)) - 1) / 2
assert abs(diag_left - diag_mass) < 1e-7
assert abs(diag_left - diag_simple) > 0.01

# ---------- 3. derivative law on the real axis, simple cubic band
k_mid = (np.arange(1200) + 0.5) * np.pi / 1200
e_perp = -2 * np.cos(k_mid)[:, None] - 2 * np.cos(k_mid)[None, :]


def transport(eps):
    """Phi: k_x integrated with the delta function, the rest by grid."""
    return np.mean(np.sqrt(np.maximum(4 - (eps - e_perp)**2, 0))) / np.pi


def dos(eps):
    """D: square-lattice density of states convolved with a chain."""
    def layer(k):
        x = eps + 2 * np.cos(k)
        return ellipkm1((x / 4)**2) / (2 * np.pi**2) if 0 < abs(x) < 4 else 0.0
    breaks = [np.arccos((x - eps) / 2) for x in (-4, 0, 4)
              if abs(x - eps) < 2]
    edges = [0.0] + sorted(breaks) + [np.pi]
    return sum(quad(layer, lo, hi, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:])) / np.pi


axis_rows = []
for eps in (-5.0, -3.0, -1.0, 0.5, 3.5):
    density = dos(eps)
    slope = derivative(transport, eps, 0.1)
    law = -eps * density / 3
    # tolerance covers finite-difference and grid error at the sharp edges
    assert abs(slope - law) < 2e-4
    axis_rows.append((eps, density, transport(eps), slope, law))
phi_zero = transport(0.0)

# ---------- 4. optical sum rule fixes the prefactor of the conductivity
e16, v16 = half_zone(3, 16)
width = 1.0
x, w = np.polynomial.legendre.leggauss(200)
u, wu = (x + 1) / 2, w / 2
freq = u**2 / (1 - u)
wfreq = wu * (2 * u - u**2) / (1 - u)**2
occ = width / np.pi / ((-freq[:, None] - e16)**2 + width**2)
emp = width / np.pi / ((freq[:, None] - e16)**2 + width**2)
pair = (occ * v16**2) @ emp.T / len(e16)
optical = 2 * np.pi * np.sum(wfreq[:, None] * wfreq[None, :] * pair
                             / (freq[:, None] + freq[None, :]))
filling = 0.5 - np.arctan(e16 / width) / np.pi
optical_law = -np.pi / 3 * np.mean(e16 * filling)
assert abs(optical / optical_law - 1) < 1e-3  # quadrature at the corner

# ---------- 5. worked example: dc conductivity of the binary alloy
e3, v3 = half_zone(3, 100)


def site_condition(gamma):
    g = np.mean(gamma / (gamma**2 + e3**2))
    return gamma * (1 / g - gamma)            # equals Delta^2 in the CPA


a_bohr = 6.0
a_metre = a_bohr * constants.physical_constants["Bohr radius"][0]
unit_si = constants.e**2 / (constants.hbar * a_metre)
alloy_rows = []
for delta in (0.5, 1.0, 1.5):
    gamma = brentq(lambda y: site_condition(y) - delta**2, 0.03, 20)
    spectral = gamma / np.pi / (e3**2 + gamma**2)
    sigma_v = 2 * np.pi * np.mean(v3**2 * spectral**2)
    sigma_d = np.mean(e3**2 / (e3**2 + gamma**2)
                      + e3 / gamma * np.arctan(e3 / gamma)) / (3 * np.pi)
    assert abs(sigma_v / sigma_d - 1) < 5e-4  # grid error at small Gamma
    alloy_rows.append((delta, gamma, sigma_v, sigma_d, phi_zero / gamma))
assert abs(alloy_rows[0][4] / alloy_rows[0][2] - 1) < 0.02

# The scattering rate again, from the general CPA iteration
e40, _ = half_zone(3, 40)
sig = np.array([[-0.3j]])
for _ in range(200):
    g_loc = np.array([[np.mean(1 / (-sig[0, 0] - e40))]])
    sig = cpa_update(g_loc, sig, 1.0)
assert abs(sig[0, 0] + 1j * alloy_rows[1][1]) < 1e-5


def c(value):
    return f"{value.real:+.6f} {value.imag:+.6f}i"


print("Units: energy t, length a, hbar = e = 1 unless stated")
print("Field test, square lattice: z1, z2 [t] =", c(z_pair[0]), ",", c(z_pair[1]))
print("CPA, Delta = 1 t: current response, full   [a^2] =", c(cur_full))
print("CPA, Delta = 1 t: current response, bubble [a^2] =", c(cur_bubble))
print("CPA: density response, full   [1/t^2] =", c(den_full))
print("CPA: density response, Ward   [1/t^2] =", c(den_ward))
print("CPA: density response, bubble [1/t^2] =", c(den_bubble))
print(f"Nonlocal kernel: W0 = {W0} t^2, W1 = {W1} t^2")
print(f"Nonlocal kernel: spread of Sigma over k [t] = {spread:.1e}")
print("Nonlocal kernel: current response, full    [a^2] =", c(non_full))
print("Nonlocal kernel: current response, formula [a^2] =", c(non_formula))
print("Nonlocal kernel: current response, bubble  [a^2] =", c(non_bubble))
print(f"No-parity chain: |<v G G>|, local Sigma [a/t] = {odd_local:.1e}")
print(f"No-parity chain: |<v G G>|, k-dependent Sigma [a/t] = {odd_tilt:.4f}")
print("Zone sums at z [t] =", c(z_test), ": dK/dz and -(zG-1)/d [a^2]")
for d, left, right in resolvent_rows:
    print(f"  d = {d}:", c(left), "|", c(right))
print(f"Diagonal hopping {t_diag} t, d = 2, same z [a^2]:")
print("  dK/dz              =", c(diag_left))
print("  inverse-mass sum   =", c(diag_mass))
print("  -(zG-1)/2          =", c(diag_simple))
print("Simple cubic: eps [t], D [1/t], Phi [t a^2], dPhi/deps, -eps D/3 [a^2]")
for row in axis_rows:
    print("  %5.1f  %.5f  %.5f  %+.5f  %+.5f" % row)
print(f"Phi(0) [t a^2] = {phi_zero:.5f}")
print(f"Optical sum, Gamma = {width} t: integral [e^2 t/(hbar^2 a)] = {optical:.5f}")
print(f"Optical sum from band energy  [e^2 t/(hbar^2 a)] = {optical_law:.5f}")
print("Alloy: Delta [t], Gamma [t], then sigma [e^2/(hbar a)] from")
print("  velocity sum, density-of-states route, estimate Phi(0)/Gamma")
for row in alloy_rows:
    print("  %.1f  %.5f  %.5f  %.5f  %.5f" % row)
print(f"Lattice constant for conversion [bohr] = {a_bohr}")
print(f"e^2/(hbar a) [S/m] = {unit_si:.4e}")
print(f"sigma at Delta = 1 t [S/m] = {alloy_rows[1][2] * unit_si:.4e}")
print("every check passed")
```

It prints:

```
Units: energy t, length a, hbar = e = 1 unless stated
Field test, square lattice: z1, z2 [t] = +0.400000 +0.500000i , -0.200000 -0.500000i
CPA, Delta = 1 t: current response, full   [a^2] = +0.800117 +0.224523i
CPA, Delta = 1 t: current response, bubble [a^2] = +0.800117 +0.224523i
CPA: density response, full   [1/t^2] = +0.596044 +0.425643i
CPA: density response, Ward   [1/t^2] = +0.596044 +0.425643i
CPA: density response, bubble [1/t^2] = +0.383297 +0.112559i
Nonlocal kernel: W0 = 0.5 t^2, W1 = 0.3 t^2
Nonlocal kernel: spread of Sigma over k [t] = 6.9e-17
Nonlocal kernel: current response, full    [a^2] = +1.201798 +0.632572i
Nonlocal kernel: current response, formula [a^2] = +1.201798 +0.632572i
Nonlocal kernel: current response, bubble  [a^2] = +1.125552 +0.531285i
No-parity chain: |<v G G>|, local Sigma [a/t] = 2.6e-16
No-parity chain: |<v G G>|, k-dependent Sigma [a/t] = 0.0625
Zone sums at z [t] = +0.700000 +1.000000i : dK/dz and -(zG-1)/d [a^2]
  d = 1: +0.496731 +0.249489i | +0.496731 +0.249489i
  d = 2: +0.261777 +0.091038i | +0.261777 +0.091038i
  d = 3: +0.201681 +0.063436i | +0.201681 +0.063436i
Diagonal hopping 0.3 t, d = 2, same z [a^2]:
  dK/dz              = +0.334111 +0.005450i
  inverse-mass sum   = +0.334111 +0.005450i
  -(zG-1)/2          = +0.287208 +0.037939i
Simple cubic: eps [t], D [1/t], Phi [t a^2], dPhi/deps, -eps D/3 [a^2]
   -5.0  0.02901  0.03287  +0.04835  +0.04835
   -3.0  0.07378  0.15963  +0.07378  +0.07378
   -1.0  0.14316  0.31032  +0.04772  +0.04772
    0.5  0.14279  0.32819  -0.02380  -0.02380
    3.5  0.05977  0.12372  -0.06973  -0.06973
Phi(0) [t a^2] = 0.33414
Optical sum, Gamma = 1.0 t: integral [e^2 t/(hbar^2 a)] = 0.78108
Optical sum from band energy  [e^2 t/(hbar^2 a)] = 0.78108
Alloy: Delta [t], Gamma [t], then sigma [e^2/(hbar a)] from
  velocity sum, density-of-states route, estimate Phi(0)/Gamma
  0.5  0.11521  2.89746  2.89751  2.90016
  1.0  0.50445  0.65204  0.65204  0.66239
  1.5  1.35516  0.22536  0.22536  0.24657
Lattice constant for conversion [bohr] = 6.0
e^2/(hbar a) [S/m] = 7.6664e+05
sigma at Delta = 1 t [S/m] = 4.9988e+05
every check passed
```
